# The KOH concentration that maximises silicon etch rate under linear water depletion

## A parabola first

Suppose that an etch rate were proportional to the water concentration $w$ and to the KOH concentration $c$, each to the first power, and that every mole of KOH removed $h$ moles of water from a litre of solution:

$$R=k\,w\,c,\qquad w=w_0-hc .$$

Then $R=k\,c\,(w_0-hc)$ is a parabola in $c$. It vanishes at $c=0$, where there is no KOH, and at $c=w_0/h$, where there is no water. By symmetry its maximum lies midway, at $c=w_0/(2h)$, where half the water has gone.

The etch rate of silicon in KOH solution is described by a less even law, with a high power of water and a low power of KOH. The same competition then gives a peak much nearer to the dilute end. The task is to find where it lies, and how far the answer depends on the assumptions.

## The rate law and its variables

For one crystal face at one temperature, take the empirical law

$$R=k\,w^{4}c^{1/4}. \tag{1}$$

Here $R$ is the etch rate, a length per time, $c$ is the amount of KOH dissolved per litre of solution, and $w$ is the concentration of free water, meaning water not bound to dissolved ions. Both concentrations are in mol/L, the natural unit for this problem. The prefactor $k$ does not depend on $c$. The exponents summarise rates; they do not by themselves establish a reaction mechanism.

Equation (1) refers to concentrations at the surface. Using the bulk values assumes that transport is fast enough to keep the two nearly equal.

## Where linear depletion comes from

KOH lowers the free-water concentration in two ways: it takes up room, and it binds water.

Consider one litre of solution containing $c$ moles of KOH. Let each mole of dissolved KOH occupy a constant volume $V$, in L/mol, and let volumes add. The KOH fills a fraction $Vc$ of the litre, and water at its pure concentration $w_0$ fills the rest. The total water concentration is therefore

$$w_{\rm tot}=w_0(1-Vc).$$

If each KOH unit binds $b$ water molecules, and bound water keeps its ordinary volume, the free water is

$$w=w_{\rm tot}-bc=w_0-(b+Vw_0)c .$$

This is the linear law

$$w=w_0-hc,\qquad h=b+Vw_0. \tag{2}$$

The coefficient $h$ has no unit. It counts all the free water lost from a litre per mole of KOH, so it exceeds the number of bound waters by the displacement term $Vw_0$.

The same law follows from a mixing recipe. Add $r$ moles of KOH to one mole of water. The volume is $v=1/w_0+Vr$, so $c=r/v$ and $w=(1-br)/v$. Solving $c(1/w_0+Vr)=r$ for $r$ gives $r=c/[w_0(1-Vc)]$. Since $1/v=c/r$,

$$w=\frac{c}{r}-bc=w_0(1-Vc)-bc,$$

as before. Moreover,

$$\frac{dc}{dr}=\frac{v-rV}{v^2}=\frac{1}{w_0v^2}>0 ,$$

so $c$ rises steadily with $r$. The best mixture is thus the same whether one searches over the mixing ratio or over the concentration.

## The maximum

For $0<c<w_0/h$ both concentrations are positive, and so is $R$. The logarithm is an increasing function, so $R$ and $\ln R$ peak at the same place. From (1),

$$\ln R=\ln k+4\ln w+\tfrac14\ln c .$$

Differentiate with respect to $\ln c$, recalling that $d/d\ln c=c\,d/dc$. The term $\ln k$ drops out:

$$\frac{d\ln R}{d\ln c}=\frac14+4\,\frac{d\ln w}{d\ln c}.$$

At a stationary point this is zero, hence

$$-\frac{d\ln w}{d\ln c}=\frac1{16}. \tag{3}$$

This condition holds for any smooth $w(c)$. It says that the gain from a small relative increase in KOH is cancelled when the relative loss of free water is one sixteenth as large. The number 16 is the ratio of the exponents, $4/(1/4)$.

For linear depletion $dw/dc=-h$, so

$$-\frac{d\ln w}{d\ln c}=-\frac{c}{w}\frac{dw}{dc}=\frac{hc}{w_0-hc}.$$

Setting this equal to $1/16$ and multiplying by $16(w_0-hc)$ gives

$$16hc=w_0-hc,\qquad 17hc=w_0 .$$

The rate-maximising concentration and the free water left there are

$$\boxed{c^*=\frac{w_0}{17h}},\qquad w^*=w_0-\frac{w_0}{17}=\frac{16}{17}w_0. \tag{4}$$

One seventeenth of the free water, about 6 per cent, has been lost at the peak. This fraction does not depend on $h$. A larger $h$ means that the loss is reached at a lower KOH concentration.

## Why there is one maximum

With the linear law inserted, the logarithmic slope is

$$\frac{d\ln R}{d\ln c}=\frac14-\frac{4hc}{w_0-hc}.$$

The fraction $hc/(w_0-hc)$ has the derivative

$$\frac{h(w_0-hc)+h^2c}{(w_0-hc)^2}=\frac{hw_0}{(w_0-hc)^2}>0 .$$

The slope therefore falls steadily, from $1/4$ as $c\to0$ towards minus infinity as $c\to w_0/h$. It passes through zero once, from positive to negative, so (4) is the global maximum on this interval.

The argument also covers a restricted range. If solubility or the equipment limits the concentration to $c\le c_s$ with $c_s<c^*$, the rate is still rising at the limit, and the best available concentration is $c_s$.

## Other exponents and a dilute limit

Replace the exponents by positive numbers $m$ for water and $n$ for KOH. The stationary condition becomes

$$n=\frac{mhc}{w_0-hc}.$$

Multiplying out gives $nw_0-nhc=mhc$, and so

$$c^*=\frac{n}{m+n}\,\frac{w_0}{h}. \tag{5}$$

For $m=n=1$ this is the midpoint of the opening parabola. For $m=4$, $n=1/4$ the first factor is $(1/4)/(17/4)=1/17$. As $n\to0$ the peak moves to zero concentration, because adding KOH then brings a loss of water and no gain.

Equation (5) also shows how uncertain exponents affect the answer. From $\ln c^*=\ln n-\ln(m+n)+\ln(w_0/h)$,

$$\frac{\partial\ln c^*}{\partial\ln n}=1-\frac{n}{m+n}=\frac{m}{m+n}=\frac{16}{17},\qquad
\frac{\partial\ln c^*}{\partial\ln m}=-\frac{m}{m+n}=-\frac{16}{17}.$$

A small relative error in either exponent passes almost in full to the peak position. The small power of KOH must therefore be known well, although the rate itself depends on KOH only weakly.

When little water has been lost, $\ln(1-hc/w_0)\approx-hc/w_0$, and the rate law becomes

$$R\approx k\,w_0^4\,c^{1/4}e^{-4hc/w_0}.$$

Its logarithmic slope is $1/4-4hc/w_0$, which vanishes at $c=w_0/(16h)$. This lies above (4) by the factor $17/16$, an error of about 6 per cent relative to the full linear-depletion result. In this limit the water exponent and the depletion coefficient enter the shape of the curve through their product $4h$. Rates measured at small depletion therefore cannot determine the two separately with any precision. An exponent fitted with one definition of free water should not be combined with a depletion coefficient that belongs to another.

## Height and shape of the peak

Inserting (4) into (1) gives the greatest rate,

$$R^*=k\left(\frac{16w_0}{17}\right)^4\left(\frac{w_0}{17h}\right)^{1/4}. \tag{6}$$

At fixed $k$ and $w_0$ it varies as $h^{-1/4}$. The free water at the peak is the same for every $h$, so the change in height comes from the KOH factor alone.

To describe the shape, write $c=uc^*$. Then $hc=uw_0/17$ and $w=w_0(17-u)/17$. Dividing by $w^*=16w_0/17$ gives $w/w^*=(17-u)/16$, and therefore

$$\frac{R}{R^*}=u^{1/4}\left(\frac{17-u}{16}\right)^4,\qquad 0<u<17. \tag{7}$$

No material parameter remains. For small $u$ the rate grows as $u^{1/4}$; near $u=17$ it vanishes as the fourth power of the remaining water. Some values are:

| $c/c^*$ | $R/R^*$ |
|---|---|
| 0.25 | 0.849 |
| 0.50 | 0.951 |
| 2.00 | 0.919 |
| 4.00 | 0.616 |

Halving the best concentration costs about 5 per cent of the greatest rate, and doubling it costs about 8 per cent. A fourfold excess costs 38 per cent, against 15 per cent for a fourfold shortage.

The flat top and its asymmetry follow from the derivatives of $f=\ln(R/R^*)$ with respect to $s=\ln u$. Since $d/ds=u\,d/du$,

$$f'=\frac14-\frac{4u}{17-u},\qquad
f''=-\frac{68u}{(17-u)^2},\qquad
f'''=-\frac{68u(17+u)}{(17-u)^3}.$$

At $u=1$ these are

$$f'=0,\qquad f''=-\frac{68}{256}=-\frac{17}{64},\qquad f'''=-\frac{68\cdot18}{4096}=-\frac{153}{512}.$$

The small second derivative makes the top broad. The negative third derivative makes the rate fall faster on the concentrated side.

To estimate the window in which the rate is at least 99 per cent of its maximum, keep the quadratic term:

$$\ln0.99=-\frac{17}{128}s_0^2,\qquad s_0=\sqrt{-\frac{128\ln0.99}{17}}.$$

The full logarithmic width is $2s_0=0.550$. The cubic term moves both ends by a common amount $\delta$. To see this, put $s=\pm s_0+\delta$ into $\tfrac12f''s^2+\tfrac16f'''s^3=\tfrac12f''s_0^2$ and keep the leading terms:

$$\pm f''s_0\delta\pm\tfrac16f'''s_0^3=0,\qquad
\delta=-\frac{f'''}{6f''}s_0^2=-\frac{3}{16}s_0^2\approx-0.014 .$$

The window shifts towards dilute solution, while its width is unchanged at this order.

## A worked example

Take the round model parameters $w_0=55$ mol/L, $V=0.01$ L/mol and $b=2$. The depletion coefficient is

$$h=2+0.01\times55=2.55,$$

and the peak lies at

$$c^*=\frac{55}{17\times2.55}=\frac{55}{43.35}=1.27\ \text{mol/L}.$$

The free water there is $55\times16/17=51.8$ mol/L. Of the 3.2 mol/L lost, about 2.5 mol/L is bound and 0.7 mol/L is displaced. The total water is thus 54.3 mol/L.

Etching baths are often specified by mass. With molar masses of 56.1 g/mol for KOH and 18.0 g/mol for water, one litre at the peak contains $1.2687\times56.1=71.2$ g of KOH and $54.302\times18.0=977$ g of water. The KOH mass fraction is $71.2/(71.2+977)=6.8$ per cent.

A numerical maximisation over the mixing ratio, which uses the material balance and not formula (4), finds the same peak. The numerical output follows these notes.

The 99 per cent window runs from 0.95 to 1.65 mol/L. Measured from the peak on the logarithmic scale, its lower arm is $\ln(1.26874/0.9494)=0.290$ and its upper arm is $\ln(1.6479/1.26874)=0.261$. The quadratic estimate gives 0.275 for each, and the shift $\delta$ turns these into 0.289 and 0.261. The true full width is 0.551, so the quadratic estimate is low by about 0.2 per cent of it. In practice the peak position is hard to read from rate data: errors of one per cent in the rate can hide a wide range of concentration.

## What the depletion coefficient can mean

Now let KOH displace water without binding any, so that $b=0$ and $h=0.55$. The peak moves to

$$c^*=\frac{55}{17\times0.55}=5.9\ \text{mol/L},$$

or 26 per cent KOH by mass. By (6), the greatest rate is higher than in the first case by the factor $(2.55/0.55)^{1/4}=1.47$, if $k$ is the same. Since $b$ cannot be negative, 5.9 mol/L is an upper bound on the peak in this model with these values of $w_0$ and $V$.

The relation can also be read backwards. Assume a peak at 4 mol/L, a round value of the rough size seen in practice. Then

$$h=\frac{55}{17\times4}=0.81,\qquad b=0.81-0.55=0.26 .$$

The corresponding mass fraction is 19 per cent. About a quarter of a water molecule per KOH unit is not a credible hydration shell. Conversely, a literal shell of two waters already puts the peak at 1.27 mol/L, and a larger shell puts it lower still.

With the stated exponents, the linear law can therefore reproduce a peak at several mol/L if $h$ is treated as an effective coefficient, but not if $b$ is a full hydration number. The calculation does not identify the cause. Possible causes are that bound water remains partly available to the reaction, that ions share water as the solution becomes concentrated, or that the exponents belong to another measure of free water. These are conjectures here.

The constant volume $V$ is a further assumption that matters. In real KOH solutions the volume taken up per mole of KOH grows with concentration. As an illustration, let $V=0.007+0.001c$, with $V$ in L/mol and $c$ in mol/L, and let no water be bound. Then $w=w_0(1-0.007c-0.001c^2)$, and condition (3) becomes $0.033c^2+0.119c=1$, which gives $c=4.0$ mol/L. Displacement alone can thus put the peak there, and the value $b=0.26$ found above holds only for constant $V=0.01$ L/mol.

## When depletion is curved

If ions share water at higher concentration, each further mole of KOH removes less free water than the one before. A simple form for this is

$$w=w_0-hc+gc^2,\qquad g>0,$$

with $g$ in L/mol. Condition (3) still applies. With $dw/dc=-h+2gc$ it reads

$$\frac{c(h-2gc)}{w_0-hc+gc^2}=\frac1{16}.$$

Multiplying out gives $16hc-32gc^2=w_0-hc+gc^2$, or

$$33gc^2-17hc+w_0=0 .$$

The root that joins continuously to (4) as $g\to0$ is

$$c=\frac{17h-\sqrt{289h^2-132gw_0}}{66g}. \tag{8}$$

For $h=2.55$ and $g=0.10$ L/mol,

$$c=\frac{43.35-\sqrt{1879.2-726}}{6.6}=1.42\ \text{mol/L}.$$

This is 12 per cent above the linear result. The quadratic term restores only $0.10\times1.42^2=0.20$ mol/L of water at the new peak. The shift is much larger in proportion because condition (3), written as $c=w/(16\,|dw/dc|)$, involves the slope of $w(c)$ as well as its value. At the new peak the slope has the magnitude $h-2gc=2.27$ instead of 2.55, which is 11 per cent less, while $w$ differs from its old peak value by only 0.4 per cent.

The other root of the quadratic equation, near 11.7 mol/L, is a minimum of $R$. Beyond it the assumed $w(c)$ flattens and then rises, which has no physical basis here. The quadratic form is meant for moderate concentrations; the maximum quoted is the one found below 5 mol/L.

This form can raise the peak only so far. The square root in (8) is real up to $g=289h^2/(132w_0)$, where the two roots meet at $c=2w_0/(17h)$. The maximum therefore stays below twice its linear value, here below 2.54 mol/L. Sharing of this quadratic kind does not by itself bring the case $b=2$ to a peak at 4 mol/L.

## Temperature and the limits of the result

Heating usually changes the etch rate far more than a modest change of concentration does. If this enters through $k(T)$ alone, it multiplies the whole curve by one factor and leaves $c^*$ in place. The peak can move with temperature if $w_0$, $b$ or $V$ changes. With $h=b+Vw_0$, (4) reads $c^*=1/[17(V+b/w_0)]$, so what matters is $V$ and the ratio $b/w_0$.

If the prefactor depends on concentration, for instance through an activation energy that varies with $c$, its derivative must be kept:

$$\frac14-\frac{4hc}{w_0-hc}+\frac{d\ln k}{d\ln c}=0 .$$

At the old peak the first two terms cancel. A prefactor that rises with $c$ therefore makes the slope positive there, and the rate can be increased further by adding KOH. Because the top is so flat, even a weak dependence can shift the peak noticeably.

Formula (4) also loses its basis when transport controls the rate, when concentrations are poor substitutes for activities, or when the exponents change over the range of interest. Finally, it maximises the etch rate and nothing else. Surface roughness, mask attack and the ratio of rates on different crystal faces need their own laws, and their best concentrations need not coincide with $c^*$.

## Numbers as computed

```
water concentration without KOH w0 = 55.0 mol/L
molar volume of dissolved KOH V = 0.010 L/mol
molar mass KOH = 56.1 g/mol
molar mass water = 18.0 g/mol
volume part of depletion V*w0 = 0.550 (no unit)
case: bound water and volume
  bound waters per KOH b = 2.000 (no unit)
  depletion coefficient h = 2.550 (no unit)
  peak from formula = 1.2687 mol/L
  peak from mixing = 1.2687 mol/L
  free water at peak = 51.765 mol/L
  total water at peak = 54.302 mol/L
  KOH mass fraction at peak = 6.79 percent
case: volume only
  bound waters per KOH b = 0.000 (no unit)
  depletion coefficient h = 0.550 (no unit)
  peak from formula = 5.8824 mol/L
  peak from mixing = 5.8824 mol/L
  free water at peak = 51.765 mol/L
  total water at peak = 51.765 mol/L
  KOH mass fraction at peak = 26.15 percent
case: inferred from assumed peak
  bound waters per KOH b = 0.259 (no unit)
  depletion coefficient h = 0.809 (no unit)
  peak from formula = 4.0000 mol/L
  peak from mixing = 4.0000 mol/L
  free water at peak = 51.765 mol/L
  total water at peak = 52.800 mol/L
  KOH mass fraction at peak = 19.10 percent
free-water fraction at peak = 0.94118 (no unit)
peak rate, volume only / main case = 1.4674 (no unit)
R/Rmax at c/c_peak = 0.25: 0.8493 (no unit)
R/Rmax at c/c_peak = 0.50: 0.9510 (no unit)
R/Rmax at c/c_peak = 2.00: 0.9186 (no unit)
R/Rmax at c/c_peak = 4.00: 0.6163 (no unit)
log curvature at peak = -0.265625 (no unit)
99 percent window, lower end = 0.9494 mol/L
99 percent window, upper end = 1.6479 mol/L
log width of window, true = 0.5514 (no unit)
log width, quadratic estimate = 0.5502 (no unit)
quadratic depletion coefficient = 0.10 L/mol
peak with curved depletion = 1.4229 mol/L
water log slope at that peak = 0.062500 (no unit)
```
